# The Roentgen interaction and the aberration of light from a moving atom: a numerical check

```python
"""
Result under test: a dipole d moving with velocity V = c*beta couples to the
field through L = d.(E + V x B).  The V x B (Roentgen) part makes the photon
distribution of the moving atom agree with the Lorentz-boosted rest-frame
dipole pattern through first order in beta; d.E alone fails unless V || d.

Symbols: n photon direction, e polarisation, k photon wavevector, omega0
rest transition frequency, M atomic mass, gamma Lorentz factor.
Hartree atomic units, 4 pi eps0 = 1.  Angular patterns are given in units
of omega0^3/(2 pi c^3), so the pattern at rest is |d|^2 - |d.n|^2.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import fine_structure, physical_constants

c = 1.0 / fine_structure
time_unit = physical_constants["atomic unit of time"][0]
rng = np.random.default_rng(4)


# ---------- Lagrangian: point charges against the Roentgen form ----------
def check_lagrangian():
    t, s, x, y, z = sp.symbols("t s x y z", real=True)
    X = (x, y, z)
    A = sp.Matrix([sp.sin(y + 2*z - t) + x*y,
                   sp.cos(x - z + 2*t),
                   x*z*t + sp.sin(x + y)])
    phi = sp.cos(x + 2*y - z + t)
    R = sp.Matrix([t**2, sp.sin(t), 1 + t/2])
    rho = sp.Matrix([sp.cos(3*t), sp.sin(2*t), t])

    def at(f, point):
        return f.subs(dict(zip(X, point)), simultaneous=True)

    # charges +1 and -1, separated by s*rho; the dipole is s*rho
    lagr = 0
    for q, frac in ((1, sp.Rational(1, 4)), (-1, -sp.Rational(3, 4))):
        r = R + s*frac*rho
        lagr += q*(r.diff(t).dot(at(A, r)) - at(phi, r))
    first_order = sp.diff(lagr, s).subs(s, 0)
    total_derivative = sp.diff(rho.dot(at(A, R)), t)
    E = sp.Matrix([-sp.diff(phi, w) for w in X]) - A.diff(t)
    B = sp.Matrix([sp.diff(A[2], y) - sp.diff(A[1], z),
                   sp.diff(A[0], z) - sp.diff(A[2], x),
                   sp.diff(A[1], x) - sp.diff(A[0], y)])
    electric = rho.dot(at(E, R))
    roentgen = rho.dot(R.diff(t).cross(at(B, R)))
    point = {t: sp.Rational(7, 10)}
    gap = first_order - total_derivative - electric
    gap_value = float(sp.N(gap.subs(point), 25))
    roentgen_value = float(sp.N(roentgen.subs(point), 25))
    assert abs(roentgen_value) > 1e-2
    assert abs(gap_value - roentgen_value) < 1e-12
    return gap_value, roentgen_value


# ---------- Hamiltonian and operator order ----------
def check_hamiltonian():
    s, M = sp.symbols("s M", positive=True)
    V = sp.Matrix(sp.symbols("V0:3", real=True))
    P = sp.Matrix(sp.symbols("P0:3", real=True))
    d = sp.Matrix(sp.symbols("d0:3", real=True))
    E = sp.Matrix(sp.symbols("E0:3", real=True))
    B = sp.Matrix(sp.symbols("B0:3", real=True))
    L = M*V.dot(V)/2 + s*d.dot(E + V.cross(B))   # s scales the fields
    sol = sp.solve([sp.diff(L, V[i]) - P[i] for i in range(3)],
                   list(V), dict=True)[0]
    H = (P.dot(V) - L).subs(sol)
    linear = sp.diff(H, s).subs(s, 0)
    assert sp.simplify(linear + d.dot(E) + P.dot(B.cross(d))/M) == 0

    # symmetric product acting on a plane wave of the centre of mass
    R = sp.Matrix(sp.symbols("R0:3", real=True))
    k = sp.Matrix(sp.symbols("k0:3", real=True))
    g = sp.Matrix(sp.symbols("g0:3", real=True))
    psi = sp.exp(sp.I*P.dot(R))
    G = g*sp.exp(-sp.I*k.dot(R))
    acted = sum(-sp.I*sp.diff(G[i]*psi, R[i])
                - sp.I*G[i]*sp.diff(psi, R[i]) for i in range(3))/2
    ratio = sp.simplify(acted*sp.exp(-sp.I*(P - k).dot(R)))
    assert sp.simplify(sp.expand(ratio - (P - k/2).dot(g))) == 0


# ---------- Lorentz boost ----------
def boost_matrix(beta):
    b2 = beta @ beta
    gamma = 1/np.sqrt(1 - b2)
    L = np.eye(4)
    L[0, 0] = gamma
    L[0, 1:] = L[1:, 0] = -gamma*beta
    L[1:, 1:] += (gamma - 1)*np.outer(beta, beta)/b2
    return L


def check_field_boost():
    E, B = rng.normal(size=3), rng.normal(size=3)   # B times c
    beta = 1e-4*np.array([0.6, -0.48, 0.64])
    F = np.array([[0, -E[0], -E[1], -E[2]],
                  [E[0], 0, -B[2], B[1]],
                  [E[1], B[2], 0, -B[0]],
                  [E[2], -B[1], B[0], 0]])
    L = boost_matrix(beta)
    E_rest = (L @ F @ L.T)[1:, 0]
    assert np.max(abs(E_rest - E - np.cross(beta, B))) < 1e-7
    assert np.max(abs(E_rest - E)) > 1e-5


def polarisations(n):
    axis = np.eye(3)[np.argmin(abs(n))]
    e1 = np.cross(n, axis)
    e1 /= np.linalg.norm(e1)
    return e1, np.cross(n, e1)


def coupling(n, e, beta, d, roentgen):
    """Amplitude from the mode fields E = e and c*B = n x e."""
    return d @ (e + roentgen*np.cross(beta, np.cross(n, e)))


def golden_rule_pattern(n, beta, d, roentgen):
    strength = sum(abs(coupling(n, e, beta, d, roentgen))**2
                   for e in polarisations(n))
    return strength/(1 - n @ beta)**4


def rest_direction(n, beta):
    k = boost_matrix(beta) @ np.concatenate(([1.0], n))
    return k[1:]/k[0]


def boosted_pattern(n, beta, d):
    """Rest-frame pattern carried to the laboratory by the exact boost."""
    h = 1e-4
    n_rest = rest_direction(n, beta)
    tangents = [(rest_direction(np.cos(h)*n + np.sin(h)*e, beta)
                 - rest_direction(np.cos(h)*n - np.sin(h)*e, beta))
                / (2*np.sin(h)) for e in polarisations(n)]
    solid_angle_ratio = abs(n_rest @ np.cross(*tangents))
    rest = np.vdot(d, d).real - abs(d @ n_rest)**2
    return rest*solid_angle_ratio*np.sqrt(1 - beta @ beta)


gap_value, roentgen_value = check_lagrangian()
check_hamiltonian()
check_field_boost()

# ---------- model atom ----------
omega0, mass, speed = 0.1, 50000.0, 1.0
light = 1.0
heavy = mass - light
mu = light*heavy/mass
velocity = np.array([speed, 0.0, 0.0])
beta = velocity/c
b = speed/c
gamma = 1/np.sqrt(1 - b*b)

levels = 5
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
x1 = (lower + lower.T)/np.sqrt(2*mu*omega0)
p1 = 1j*np.sqrt(mu*omega0/2)*(lower.T - lower)
one = np.eye(levels)


def three_axes(op):
    return [np.kron(np.kron(op, one), one),
            np.kron(np.kron(one, op), one),
            np.kron(np.kron(one, one), op)]


rho, mom = three_axes(x1), three_axes(p1)
ground, excited = 0, 1        # index 1: one quantum along z
dipole = np.array([-r[ground, excited] for r in rho])
d_size = np.linalg.norm(dipole)

random_dirs = rng.normal(size=(150, 3))
random_dirs /= np.linalg.norm(random_dirs, axis=1)[:, None]

# minimal coupling with full plane waves at both charges
worst_full, largest_roentgen = 0.0, 0.0
for n in random_dirs[:8]:
    omega = omega0/(1 - n @ beta)
    k_rho = sum(omega/c*n[i]*rho[i] for i in range(3))
    wave_light = expm(-1j*heavy/mass*k_rho)
    wave_heavy = expm(1j*light/mass*k_rho)
    for e in polarisations(n):
        p_e = sum(e[i]*mom[i] for i in range(3))
        v_e = (velocity @ e)*np.eye(levels**3)
        current = (-(v_e + p_e/light) @ wave_light
                   + (v_e - p_e/heavy) @ wave_heavy)
        full = current[ground, excited]/(-1j*omega*d_size)
        with_r = coupling(n, e, beta, dipole, 1)/d_size
        without = coupling(n, e, beta, dipole, 0)/d_size
        worst_full = max(worst_full, abs(full - with_r))
        largest_roentgen = max(largest_roentgen, abs(with_r - without))
assert worst_full < 1e-5          # left over: terms of order (k*size)^2
assert largest_roentgen > 1e-3

# ---------- golden-rule frequency factor and recoil ----------
for n in random_dirs[:5]:
    doppler = 1 - n @ beta
    width = 1e-4*omega0
    centre = omega0/doppler
    w = np.linspace(centre - 10*width, centre + 10*width, 4001)
    line = np.exp(-(omega0 - w*doppler)**2/(2*width**2))
    line /= width*np.sqrt(2*np.pi)
    integral = np.sum(w**3*line)*(w[1] - w[0])
    assert abs(integral*doppler**4/omega0**3 - 1) < 1e-6

mp.mp.dps = 40
P0, Mm, cm, w0 = [mp.mpf(float(v)) for v in (mass*speed, mass, c, omega0)]
w_no_recoil = w0/(1 - P0/Mm/cm)
w_exact = mp.findroot(lambda w: w0 + P0**2/(2*Mm) - w
                      - (P0 - w/cm)**2/(2*Mm), w_no_recoil)
recoil = float(abs(w_exact/w_no_recoil - 1))
assert recoil < 1e-3*b*b

# ---------- order of agreement for a generic complex dipole ----------
d_gen = np.array([0.3 + 0.5j, -0.7 + 0.1j, 0.2 - 0.4j])
u_gen = np.array([0.6, -0.48, 0.64])


def worst_gap(size, d, direction, roentgen):
    return max(abs(golden_rule_pattern(n, size*direction, d, roentgen)
                   - boosted_pattern(n, size*direction, d))
               for n in random_dirs)/np.vdot(d, d).real


gaps = {(r, s): worst_gap(s, d_gen, u_gen, r)
        for r in (1, 0) for s in (1e-2, 1e-3)}
ratio_with = gaps[1, 1e-2]/gaps[1, 1e-3]
ratio_without = gaps[0, 1e-2]/gaps[0, 1e-3]
assert 80 < ratio_with < 125
assert 8 < ratio_without < 12.5

# explicit first-order pattern and first-order Roentgen contribution
small = 1e-4
bs = small*u_gen
norm2 = np.vdot(d_gen, d_gen).real
u_vec = np.real(np.cross(d_gen.conj(), np.cross(bs, d_gen)))
assert abs(bs @ u_vec - np.linalg.norm(np.cross(bs, d_gen))**2) < 1e-15
for n in random_dirs:
    dn, nb = d_gen @ n, n @ bs
    first = ((1 + 2*nb)*(norm2 - abs(dn)**2)
             + 2*np.real(np.conj(dn)*(d_gen @ bs - dn*nb)))
    assert abs(first - boosted_pattern(n, bs, d_gen)) < 1e-6
    odd = [(golden_rule_pattern(n, bs, d_gen, r)
            - golden_rule_pattern(n, -bs, d_gen, r))/2 for r in (1, 0)]
    assert abs(odd[0] - odd[1] + 2*n @ u_vec)/small < 1e-5

# dipole parallel to the velocity: d.E alone is already right
parallel = [worst_gap(s, u_gen, u_gen, 0) for s in (1e-2, 1e-3)]
assert 80 < parallel[0]/parallel[1] < 125

# dipole perpendicular to the velocity: only a uniform gamma^3 is left
for n in random_dirs:
    g = golden_rule_pattern(n, beta, dipole, 1)
    r = boosted_pattern(n, beta, dipole)
    assert abs(g/r/gamma**3 - 1) < 1e-6

# ---------- sphere integrals ----------
nodes, weights = np.polynomial.legendre.leggauss(12)
azimuths = 2*np.pi*np.arange(24)/24
sphere = [(np.array([np.sqrt(1 - q*q)*np.cos(f),
                     np.sqrt(1 - q*q)*np.sin(f), q]), wt*2*np.pi/24)
          for q, wt in zip(nodes, weights) for f in azimuths]


def totals(d, roentgen):
    """Integrated pattern; mean photon momentum in units omega0*V/c^2."""
    rate, momentum = 0.0, 0.0
    for n, wt in sphere:
        p = wt*golden_rule_pattern(n, beta, d, roentgen)
        rate += p
        momentum += p*n[0]/(1 - n @ beta)
    return rate, momentum/rate/b


rest_total = sum(wt*(d_size**2 - (dipole @ n)**2) for n, wt in sphere)
rate_rest = omega0**3/(2*np.pi*c**3)*rest_total
assert abs(rate_rest/(4*omega0**3*d_size**2/(3*c**3)) - 1) < 1e-10

total_with, mom_with = totals(dipole, 1)
total_without, mom_without = totals(dipole, 0)
axis_with = [totals(a, 1)[1] for a in np.eye(3)]
axis_without = [totals(a, 0)[1] for a in np.eye(3)]
assert max(abs(m - 1) for m in axis_with) < 2e-3
for a, m in zip(np.eye(3), axis_without):
    u = np.cross(a, np.cross(beta, a))
    assert abs(m - (1 + u[0]/b)) < 2e-3
assert abs(np.mean(axis_without) - 5/3) < 2e-3
assert abs(total_with/rest_total - 1) < 10*b*b
assert abs(total_without/rest_total - 1) < 10*b*b

# ---------- forward/backward emission and dark direction ----------
ahead = np.array([1.0, 0.0, 0.0])


def pair(f):
    return f(ahead)/d_size**2, f(-ahead)/d_size**2


fw_r, bw_r = pair(lambda n: golden_rule_pattern(n, beta, dipole, 1))
fw_e, bw_e = pair(lambda n: golden_rule_pattern(n, beta, dipole, 0))
fw_b, bw_b = pair(lambda n: boosted_pattern(n, beta, dipole))


def asymmetry(f, g):
    return (f - g)/(f + g)


assert abs(asymmetry(fw_r, bw_r) - asymmetry(fw_b, bw_b)) < 1e-6
assert abs(asymmetry(fw_e, bw_e) - asymmetry(fw_b, bw_b)) > b


def in_plane(delta, roentgen):
    n = np.array([np.sin(delta), 0, np.cos(delta)])
    e = np.array([np.cos(delta), 0, -np.sin(delta)])
    return coupling(n, e, beta, dipole, roentgen)


tilt_with = brentq(in_plane, -0.11, 0.1, args=(1,), xtol=1e-14)
tilt_without = brentq(in_plane, -0.11, 0.1, args=(0,), xtol=1e-14)
k_lab = boost_matrix(-beta) @ np.array([1.0, 0, 0, 1.0])
tilt_boost = np.arctan2(k_lab[1], k_lab[3])
assert abs(tilt_with - tilt_boost) < 1e-10
assert abs(np.sin(tilt_with) - b) < 1e-10
assert abs(tilt_without) < 1e-10

# ---------- output ----------
print(f"speed of light: {c:.4f} a.u.")
print(f"transition frequency omega0: {omega0:.3f} hartree")
print(f"atomic mass: {mass:.0f} electron masses")
print(f"light-particle mass: {light:.0f} electron mass")
print(f"atomic speed V: {speed:.3f} a.u.")
print(f"beta = V/c: {b:.6f}")
print(f"beta squared: {b*b:.3e}")
print(f"transition dipole size: {d_size:.4f} e*bohr")
print(f"decay rate at rest: {rate_rest:.4e} a.u.")
print(f"decay rate at rest: {rate_rest/time_unit:.4e} 1/s")
print(f"relative recoil shift, forward photon: {recoil:.2e}")
print("Lagrangian test at one instant (a.u.):")
print(f"  point charges minus d.E and total derivative: {gap_value:.8f}")
print(f"  d.(V x B): {roentgen_value:.8f}")
print("Amplitude test, model atom, relative to omega*|d|:")
print(f"  largest error of Roentgen amplitude: {worst_full:.2e}")
print(f"  largest Roentgen part: {largest_roentgen:.2e}")
print("Largest pattern error against exact boost, generic dipole,")
print("in units of |d|^2 (beta = 0.01, beta = 0.001, ratio):")
print(f"  with Roentgen: {gaps[1, 1e-2]:.3e} {gaps[1, 1e-3]:.3e}"
      f" {ratio_with:.1f}")
print(f"  d.E only: {gaps[0, 1e-2]:.3e} {gaps[0, 1e-3]:.3e}"
      f" {ratio_without:.2f}")
print(f"  d.E only, d parallel V: {parallel[0]:.3e} {parallel[1]:.3e}"
      f" {parallel[0]/parallel[1]:.1f}")
print("Model atom, d along z, V along x.")
print("Emission per solid angle / rest value (forward, backward):")
print(f"  with Roentgen: {fw_r:.6f} {bw_r:.6f}")
print(f"  d.E only: {fw_e:.6f} {bw_e:.6f}")
print(f"  exact boost: {fw_b:.6f} {bw_b:.6f}")
print("Forward-backward asymmetry (F-B)/(F+B):")
print(f"  with Roentgen: {asymmetry(fw_r, bw_r):.6f}")
print(f"  d.E only: {asymmetry(fw_e, bw_e):.6f}")
print(f"  exact boost: {asymmetry(fw_b, bw_b):.6f}")
print("Tilt of dark direction from z towards V (mrad):")
print(f"  with Roentgen: {1e3*tilt_with:.4f}")
print(f"  d.E only: {abs(1e3*tilt_without):.4f}")
print(f"  exact boost: {1e3*tilt_boost:.4f}")
print("Mean photon momentum along V, units of omega0*V/c^2:")
print(f"  with Roentgen: {mom_with:.4f}")
print(f"  d.E only: {mom_without:.4f}")
print(f"  d.E only, d parallel V: {axis_without[0]:.4f}")
print(f"  d.E only, mean over d axes: {np.mean(axis_without):.4f}")
print("Total rate / rest rate:")
print(f"  with Roentgen: {total_with/rest_total:.6f}")
print(f"  d.E only: {total_without/rest_total:.6f}")
print(f"gamma cubed: {gamma**3:.6f}")
print("all tests passed")
```

It prints:

```
speed of light: 137.0360 a.u.
transition frequency omega0: 0.100 hartree
atomic mass: 50000 electron masses
light-particle mass: 1 electron mass
atomic speed V: 1.000 a.u.
beta = V/c: 0.007297
beta squared: 5.325e-05
transition dipole size: 2.2361 e*bohr
decay rate at rest: 2.5907e-09 a.u.
decay rate at rest: 1.0710e+08 1/s
relative recoil shift, forward photon: 5.40e-11
Lagrangian test at one instant (a.u.):
  point charges minus d.E and total derivative: -3.62681912
  d.(V x B): -3.62681912
Amplitude test, model atom, relative to omega*|d|:
  largest error of Roentgen amplitude: 1.34e-06
  largest Roentgen part: 7.27e-03
Largest pattern error against exact boost, generic dipole,
in units of |d|^2 (beta = 0.01, beta = 0.001, ratio):
  with Roentgen: 1.920e-04 1.899e-06 101.1
  d.E only: 1.382e-02 1.330e-03 10.39
  d.E only, d parallel V: 2.501e-04 2.500e-06 100.0
Model atom, d along z, V along x.
Emission per solid angle / rest value (forward, backward):
  with Roentgen: 1.014756 0.985564
  d.E only: 1.029730 0.971335
  exact boost: 1.014675 0.985485
Forward-backward asymmetry (F-B)/(F+B):
  with Roentgen: 0.014594
  d.E only: 0.029182
  exact boost: 0.014594
Tilt of dark direction from z towards V (mrad):
  with Roentgen: 7.2974
  d.E only: 0.0000
  exact boost: 7.2974
Mean photon momentum along V, units of omega0*V/c^2:
  with Roentgen: 1.0001
  d.E only: 2.0001
  d.E only, d parallel V: 1.0001
  d.E only, mean over d axes: 1.6667
Total rate / rest rate:
  with Roentgen: 1.000053
  d.E only: 1.000213
gamma cubed: 1.000080
all tests passed
```
